# Voltage exponent of a grain boundary with fixed charge: a numerical check

```python
# Result under test: a double Schottky barrier with fixed boundary charge has
#   phi(V) = phi0 (1 - V/(4 phi0))^2   and, for thermionic forward emission,
#   alpha = d ln J/d ln V = V/(2 vt) (1 - V/(4 phi0)),
# with its maximum phi0/(2 vt) at V = 2 phi0.
# phi0: zero-bias band bending (V); V: voltage per boundary; vt = kT/e (V);
# N: donor density; ns: boundary electrons per area; w1, w2: depletion widths
# of the emitting and collecting grains. SI units inside, device units printed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

e, k, h, hbar = const.e, const.k, const.h, const.hbar
T, phi0 = 300.0, 0.8
vt = k * T / e

# Rough typical values for n-type GaAs
eps_r, mass_ratio, gap = 12.9, 0.067, 1.42
N = 1e22                    # m^-3
mobility = 0.5              # m^2/(V s)
breakdown_field = 4e7       # V/m
hot_path = 10e-9            # m, mean free path of hot electrons
heat_capacity = 1.8e6       # J/(m^3 K)
grain = 10e-6               # m
eps, m = eps_r * const.epsilon_0, mass_ratio * const.m_e

ns = np.sqrt(8 * eps * N * phi0 / e)
Nc = 2 * (2 * np.pi * m * k * T / h**2) ** 1.5
zeta = vt * np.log(Nc / N)
richardson = 4 * np.pi * e * m * k**2 / h**3


def barrier_formula(V):
    return phi0 * (1 - V / (4 * phi0)) ** 2


def alpha_formula(V):
    return V / (2 * vt) * (1 - V / (4 * phi0))


def width(bending):
    return np.sqrt(2 * eps * bending / (e * N))


def exponent(log_current, V, step=1e-3):
    up, down = log_current(V * np.exp(step)), log_current(V * np.exp(-step))
    return (up - down) / (2 * step)


def find_peak(log_current, low, high):
    res = minimize_scalar(lambda V: -exponent(log_current, V),
                          bounds=(low, high), method="bounded",
                          options={"xatol": 1e-6})
    return res.x, -res.fun


# --- Barrier and current from their definitions ---
def barrier_from_charge(V):
    total = ns / N

    def drop(fraction):
        # potential drop = first moment of the space charge / permittivity
        moment = quad(lambda s: s, 0, fraction)[0]
        return e * N * total**2 / eps * moment

    f = brentq(lambda f: drop(1 - f) - drop(f) - V, 0.0, 0.5 + 1e-9,
               xtol=1e-15)
    return drop(f)


def current_from_velocities(V):
    s0 = np.sqrt(barrier_from_charge(V) / vt)
    integral = quad(lambda s: s * np.exp(-s * s), s0, s0 + 8,
                    epsabs=0, epsrel=1e-11, limit=200)[0]
    return e * N * np.sqrt(2 * k * T / m) / np.sqrt(np.pi) * integral


def log_emission(V):
    return np.log(current_from_velocities(V))


def current_formula(V):
    return richardson * T**2 * np.exp(-(barrier_formula(V) + zeta) / vt)


for V in (0.4, 1.0, 1.6, 2.4):
    assert abs(barrier_from_charge(V) - barrier_formula(V)) < 1e-9
    assert abs(current_from_velocities(V) / current_formula(V) - 1) < 1e-6
    assert abs(exponent(log_emission, V) - alpha_formula(V)) < 1e-3
V_peak, a_peak = find_peak(log_emission, 0.2, 3.0)
assert abs(a_peak - phi0 / (2 * vt)) < 1e-3
assert abs(V_peak - 2 * phi0) < 2e-3
assert abs(a_peak - 15) < 0.6


# --- Backward emission included ---
def log_net(V):
    return log_emission(V) + np.log(-np.expm1(-V / vt))


for V in (0.01, 0.1):
    extra = (V / vt) / np.expm1(V / vt)
    assert abs(exponent(log_net, V) - alpha_formula(V) - extra) < 1e-3
V_net, a_net = find_peak(log_net, 0.2, 3.0)
assert abs(a_net - a_peak) < 1e-3


# --- Poisson-Boltzmann solution with free electrons in both grains ---
def barrier_poisson(V, sheet):
    dx, n_left, n_right = 1e-9, 900, 1200
    x = np.arange(-n_left, n_right + 1) * dx
    bulk = np.where(x <= 0, 0.0, V)
    start = barrier_formula(V)
    w = np.where(x <= 0, width(start), width(start + V))
    psi = bulk - e * N / (2 * eps) * np.clip(w - abs(x), 0, None) ** 2
    c = e * N * dx**2 / eps
    source = np.zeros(len(x))
    source[n_left] = e * sheet * dx / eps
    for _ in range(80):
        density = np.exp((psi - bulk)[1:-1] / vt)
        residual = (psi[:-2] - 2 * psi[1:-1] + psi[2:]
                    + c * (1 - density) - source[1:-1])
        bands = np.ones((3, len(density)))
        bands[1] = -2 - c * density / vt
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(abs(change)) < 1e-9:
            return -psi[n_left]
    raise RuntimeError("Poisson iteration did not converge")


phi_c = phi0 - vt
sheet_pb = np.sqrt(8 * eps * N * phi_c / e)
for V in (0.0, 0.8, 1.6):
    corrected = vt + phi_c * (1 - V / (4 * phi_c)) ** 2
    assert abs(barrier_poisson(V, sheet_pb) - corrected) < 3e-4
phi_pb = barrier_poisson(1.6, sheet_pb)
volts = np.linspace(1.3, 1.8, 7)
alphas = [-V / vt * (barrier_poisson(V + 0.02, sheet_pb)
                     - barrier_poisson(V - 0.02, sheet_pb)) / 0.04
          for V in volts]
fit = np.polyfit(volts, alphas, 2)
V_pb = -fit[1] / (2 * fit[0])
a_pb = np.polyval(fit, V_pb)
assert abs(a_pb - phi_c / (2 * vt)) < 0.05
assert abs(V_pb - 2 * phi_c) < 0.03

# --- Tunnelling below the barrier top (WKB) ---
E00 = hbar / 2 * np.sqrt(N / (m * eps))
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def side_action(bending, depth):
    depth = np.atleast_1d(depth)[:, None]
    y0 = np.sqrt(np.clip(1 - depth / bending, 0, None))
    y = y0 + (1 - y0) * nodes**2
    root = np.sqrt(np.clip(bending * (y**2 - y0**2), 0, None))
    integral = np.sum(weights * root * 2 * nodes * (1 - y0), axis=1)
    return 2 * np.sqrt(2 * m * e) / hbar * width(bending) * integral


assert abs(side_action(0.2, 0.2)[0] * E00 / 0.2 - 1) < 1e-6


def tunnel_gain(V):
    phi = barrier_formula(V)
    depth = phi * nodes
    action = side_action(phi, depth) + side_action(phi + V, depth)
    return 1 + phi / vt * np.sum(weights * np.exp(depth / vt - action))


V_tun, a_tun = find_peak(
    lambda V: -barrier_formula(V) / vt + np.log(tunnel_gain(V)), 0.5, 2.5)


# --- Diffusion-limited current at constant mobility ---
def log_diffusion(V):
    phi = barrier_formula(V)
    s = np.linspace(0, 1, 20001)
    left = np.exp(phi * (1 - s) ** 2 / vt)
    right = np.exp((-V + (phi + V) * (1 - s) ** 2) / vt)
    total = (width(phi) * np.trapezoid(left, s)
             + width(phi + V) * np.trapezoid(right, s)) \
        if hasattr(np, "trapezoid") else \
        (width(phi) * np.trapz(left, s) + width(phi + V) * np.trapz(right, s))
    return np.log(-np.expm1(-V / vt)) - np.log(total)


a_diff = exponent(log_diffusion, 1.6)
assert 0 < alpha_formula(1.6) - a_diff < 1.5


# --- Boundary states that fill as the barrier falls ---
def barrier_filling(V, states):
    def mismatch(phi):
        charge = 1 + states * (phi0 - phi) / ns
        return np.sqrt(phi) + np.sqrt(phi + V) - 2 * np.sqrt(phi0) * charge
    return brentq(mismatch, 0.0, phi0, xtol=1e-14)


V_fill, a_fill = find_peak(lambda V: -barrier_filling(V, 1e15) / vt, 0.5, 3.5)
a_pinned = exponent(lambda V: -barrier_filling(V, 1e16) / vt, 1.6)
assert a_pinned < alpha_formula(1.6)

# --- Sizes of other neglected effects at the peak ---
Vp = 2 * phi0
phi_p = barrier_formula(Vp)
w1, w2 = width(phi_p), width(phi_p + Vp)
F1, F2 = 2 * phi_p / w1, 2 * (phi_p + Vp) / w2
J = current_formula(Vp)
thermal_speed = np.sqrt(8 * k * T / (np.pi * m))
free_path = mobility * m / e * thermal_speed
kT_layer = vt / F1
zener = 4 * np.sqrt(2 * m * e) * gap**1.5 / (3 * hbar * F2)
gap_distance = w2 * (1 - np.sqrt(1 - gap / (phi_p + Vp)))
grain_drop = J * grain / (e * N * mobility)
heating = J * Vp / (grain * heat_capacity)
assert F2 < breakdown_field and free_path > kT_layer and N < 0.1 * Nc

print(f"Temperature: {T:.0f} K; kT = {vt*1e3:.2f} meV")
print(f"Zero-bias band bending: {phi0:.2f} eV")
print(f"GaAs inputs (rough): eps_r {eps_r}, m*/m0 {mass_ratio}, gap {gap} eV")
print(f"Donor density: {N*1e-6:.1e} cm^-3")
print(f"Mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"Boundary sheet density ns: {ns*1e-4:.3e} cm^-2")
print(f"Zero-bias width per side: {width(phi0)*1e9:.1f} nm")
print(f"Fermi level below band edge, zeta: {zeta:.4f} eV")
print(f"Richardson constant: {richardson*1e-4:.3f} A/(cm2 K2)")
print("V (V) | barrier (eV) | J (A/cm2) | alpha")
for V in (0.4, 0.8, 1.2, 1.6, 2.0, 2.4):
    print(f"{V:.1f} | {barrier_from_charge(V):.4f} | "
          f"{current_from_velocities(V)*1e-4:.3e} | "
          f"{exponent(log_emission, V):.2f}")
print(f"Peak from numerical search: alpha {a_peak:.3f} at {V_peak:.3f} V")
print(f"Peak from formula: alpha {phi0/(2*vt):.3f} at {2*phi0:.3f} V")
print(f"Barrier vanishes in the model at: {4*phi0:.2f} V")
ratio = current_from_velocities(1.1 * Vp) / current_from_velocities(Vp)
print(f"Current ratio for 1.60 to 1.76 V: {ratio:.3f}")
print(f"Power-law estimate 1.1^alpha_max: {1.1**a_peak:.3f}")
print(f"Net-current alpha at 0.01 V: {exponent(log_net, 0.01):.3f}")
print(f"Backward term in alpha at 1.6 V: {(Vp/vt)/np.expm1(Vp/vt):.1e}")
print(f"Poisson-Boltzmann barrier at 1.6 V: {phi_pb:.4f} eV")
print(f"Poisson-Boltzmann peak: alpha {a_pb:.2f} at {V_pb:.3f} V")
print(f"kT-corrected formula: {phi_c/(2*vt):.2f} at {2*phi_c:.3f} V")
print(f"Widths at 1.6 V: emitting {w1*1e9:.1f}, collecting {w2*1e9:.1f} nm")
print(f"Tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"WKB current gain at 1.6 V: {tunnel_gain(Vp):.3f}")
print(f"Peak with tunnelling: alpha {a_tun:.2f} at {V_tun:.3f} V")
print(f"Diffusion-limited alpha at 1.6 V: {a_diff:.2f}")
print(f"Mean free path: {free_path*1e9:.0f} nm; kT layer: {kT_layer*1e9:.1f} nm")
print(f"Peak, 1e11 states/(cm2 eV): alpha {a_fill:.2f} at {V_fill:.3f} V")
print(f"Barrier at that peak: {barrier_filling(V_fill, 1e15):.3f} eV")
print(f"Alpha at 1.6 V, 1e12 states/(cm2 eV): {a_pinned:.2f}")
print(f"Degeneracy ratio N/Nc: {N/Nc:.4f}")
print(f"Peak field at 1.6 V: {F2*1e-8:.4f} MV/cm")
print(f"Breakdown field (rough input): {breakdown_field*1e-8:.1f} MV/cm")
print(f"Band-to-band tunnelling exponent: {zener:.0f}")
print(f"Collecting-side drop at 1.6 V: {phi_p+Vp:.2f} eV")
print(f"Distance to gain the gap energy: {gap_distance*1e9:.0f} nm")
print(f"Hot-electron free path (rough input): {hot_path*1e9:.0f} nm")
print(f"Collision-free chance over it: {np.exp(-gap_distance/hot_path):.1e}")
print(f"Drop in a {grain*1e6:.0f} um grain at 1.6 V: {grain_drop*1e3:.2f} mV")
print(f"Heat capacity (rough input): {heat_capacity*1e-6:.1f} J/(cm3 K)")
print(f"Adiabatic heating at 1.6 V: {heating*1e-3:.2f} K/ms")
print(f"Peak alpha at 400 K, same phi0: {phi0*e/(2*k*400):.2f}")
print(f"If 0.8 eV is from Fermi level: alpha {(phi0-zeta)/(2*vt):.2f} "
      f"at {2*(phi0-zeta):.3f} V")
print("tests ok")
```

Running it gives:

```
Temperature: 300 K; kT = 25.85 meV
Zero-bias band bending: 0.80 eV
GaAs inputs (rough): eps_r 12.9, m*/m0 0.067, gap 1.42 eV
Donor density: 1.0e+16 cm^-3
Mobility (rough): 5000 cm2/Vs
Boundary sheet density ns: 6.755e+11 cm^-2
Zero-bias width per side: 337.7 nm
Fermi level below band edge, zeta: 0.0975 eV
Richardson constant: 8.052 A/(cm2 K2)
V (V) | barrier (eV) | J (A/cm2) | alpha
0.4 | 0.6125 | 8.549e-07 | 6.77
0.8 | 0.4500 | 4.590e-04 | 11.60
1.2 | 0.3125 | 9.369e-02 | 14.51
1.6 | 0.2000 | 7.271e+00 | 15.47
2.0 | 0.1125 | 2.145e+02 | 14.51
2.4 | 0.0500 | 2.407e+03 | 11.60
Peak from numerical search: alpha 15.473 at 1.600 V
Peak from formula: alpha 15.473 at 1.600 V
Barrier vanishes in the model at: 3.20 V
Current ratio for 1.60 to 1.76 V: 4.349
Power-law estimate 1.1^alpha_max: 4.370
Net-current alpha at 0.01 V: 1.012
Backward term in alpha at 1.6 V: 8.2e-26
Poisson-Boltzmann barrier at 1.6 V: 0.2067 eV
Poisson-Boltzmann peak: alpha 14.97 at 1.551 V
kT-corrected formula: 14.97 at 1.548 V
Widths at 1.6 V: emitting 168.9, collecting 506.6 nm
Tunnelling energy E00: 2.00 meV
WKB current gain at 1.6 V: 1.459
Peak with tunnelling: alpha 15.29 at 1.579 V
Diffusion-limited alpha at 1.6 V: 14.62
Mean free path: 79 nm; kT layer: 10.9 nm
Peak, 1e11 states/(cm2 eV): alpha 15.42 at 2.112 V
Barrier at that peak: 0.188 eV
Alpha at 1.6 V, 1e12 states/(cm2 eV): 5.74
Degeneracy ratio N/Nc: 0.0230
Peak field at 1.6 V: 0.0711 MV/cm
Breakdown field (rough input): 0.4 MV/cm
Band-to-band tunnelling exponent: 421
Collecting-side drop at 1.6 V: 1.80 eV
Distance to gain the gap energy: 274 nm
Hot-electron free path (rough input): 10 nm
Collision-free chance over it: 1.3e-12
Drop in a 10 um grain at 1.6 V: 0.91 mV
Heat capacity (rough input): 1.8 J/(cm3 K)
Adiabatic heating at 1.6 V: 6.46 K/ms
Peak alpha at 400 K, same phi0: 11.60
If 0.8 eV is from Fermi level: alpha 13.59 at 1.405 V
tests ok
```
